# A Weiss Constant Without Exchange: The Crystal-Field Contribution

## Definitions and conventions

Let $\chi$ be the molar zero-field susceptibility of a paramagnet. The Weiss constant $\theta$ is defined here by

$$\chi=\frac{C}{T-\theta}=\frac{C}{T}\left(1+\frac{\theta}{T}+\dots\right),\qquad T\gg|\theta| ,$$

so a positive $\theta$ is the sign associated with ferromagnetic coupling. It is used here at temperatures that are also large compared with the splittings of the ion's levels. In a plot of $1/\chi$ against $T$ in that regime, $\theta$ is the temperature at which the extrapolated straight line reaches zero.

The magnetic ions have one isolated multiplet of angular momentum $J$ and an isotropic $g$ factor. All energies are divided by Boltzmann's constant $k$ and given in kelvin. The crystal field acting on an ion is $\mathcal H$, an operator within the $2J+1$ states. It is even under time reversal, and its zero of energy is chosen so that its trace vanishes. I write

$$\langle A\rangle=\frac{\mathrm{Tr}\,A}{2J+1},\qquad X=J(J+1),\qquad \Lambda=(2J-1)(2J+3)=4X-3 .$$

The average $\langle\dots\rangle$ gives all states equal weight; it is not a thermal average. For a field $B$ along the unit vector $\mathbf n$, let $J_n=\mathbf n\cdot\mathbf J$. The Hamiltonian is $\mathcal H-bJ_n$ with $|b|=g\mu_BB/k$. The sign of $b$ will not matter.

## The belief and its appeal

The belief is that a nonzero Weiss constant shows that the magnetic ions interact by exchange, with the sign of $\theta$ giving the sign of the coupling. It has a sound argument behind it. In mean-field theory each ion feels the applied field $H$ plus a molecular field $\lambda M$ due to its neighbours. If the ions otherwise obey Curie's law, then

$$M=\frac{C}{T}(H+\lambda M)\quad\Longrightarrow\quad M\left(1-\frac{\lambda C}{T}\right)=\frac{C}{T}H\quad\Longrightarrow\quad \chi=\frac{C}{T-\lambda C}.$$

Exchange therefore produces a Weiss constant, $\theta=\lambda C$. The belief reverses this implication. The reversal is not safe. Other couplings, such as the magnetic dipole interaction, can also produce a Weiss constant, and a temperature-independent background in $\chi$ shifts a fitted one. Where several exchange couplings compete, the sign of $\theta$ gives at most the sign of their sum. The gap examined here is that the derivation assumed Curie's law for the single ion. A crystal field that splits the multiplet changes that law. For equally oriented sites of lower than cubic symmetry, measured along a fixed direction of a crystal, the first change in general has the same form, $C\theta/T^2$, as the first effect of exchange.

## The single ion at high temperature

The magnetic moment along $\mathbf n$ is $kT\,\partial\ln Z/\partial B$. Differentiating once more and using $(db/dB)^2=(g\mu_B/k)^2$ gives, per mole in SI units,

$$\chi(\mathbf n)=\frac{\mu_0N_Ag^2\mu_B^2}{k}\,T\left.\frac{\partial^2\ln Z}{\partial b^2}\right|_{b=0},\qquad Z=\mathrm{Tr}\,e^{-(\mathcal H-bJ_n)/T}.$$

Time reversal changes $J_n$ to $-J_n$ and leaves $\mathcal H$ unchanged, so $Z(b)=Z(-b)$. There is no linear term in $b$, and the second derivative of $\ln Z$ is $Z''/Z$ at $b=0$.

Expand the exponential in powers of $1/T$ and collect the terms in $b^2$. The quadratic term of the series gives $b^2\langle J_n^2\rangle/(2T^2)$. The cubic term has the prefactor $-1/(6T^3)$ and three orderings of one $\mathcal H$ and two $J_n$. Their traces are equal by cyclicity, so together they give $-b^2\langle\mathcal HJ_n^2\rangle/(2T^3)$. At $b=0$ the normalized partition function is $1+O(T^{-2})$, because $\langle\mathcal H\rangle=0$. Hence

$$T\frac{\partial^2\ln Z}{\partial b^2}=\frac1T\left[\langle J_n^2\rangle-\frac{\langle\mathcal HJ_n^2\rangle}{T}+O(T^{-2})\right].$$

The three components of $\mathbf J$ are equivalent in the equal-weight average, so $\langle J_n^2\rangle=X/3$. Comparison with the definition of $\theta$ yields

$$C=\frac{\mu_0N_Ag^2\mu_B^2X}{3k},\qquad \theta(\mathbf n)=-\frac{\langle\mathcal HJ_n^2\rangle}{\langle J_n^2\rangle}.$$

This has a direct meaning. If, over the multiplet as a whole, a large squared moment along $\mathbf n$ goes with low energy, the correlation $\langle\mathcal HJ_n^2\rangle$ is negative and $\theta(\mathbf n)$ is positive. At high temperature the ion is then easier to magnetize along $\mathbf n$ than a free ion, although no other ion is involved.

## Only the rank-two field enters

A crystal field can be split into parts $\mathcal H_k$ that transform under rotations with rank $k=2,4,6,\dots$. The trace of a product of two operators of different rank vanishes, since a trace is a rotational scalar and two different ranks cannot combine to a scalar. The operator $J_n^2$ is the constant $X/3$ plus a rank-two part. The constant meets $\langle\mathcal H\rangle=0$, so $\theta$ depends on $\mathcal H_2$ alone. Write this part as

$$\mathcal H_2=\sum_{ab}D_{ab}J_aJ_b,\qquad D_{ab}=D_{ba},\qquad \sum_aD_{aa}=0,$$

and choose axes that make $D_{ab}$ diagonal. Two averages are needed, $p=\langle J_z^4\rangle$ and $q=\langle J_x^2J_z^2\rangle$.

For $p$, start from the identity

$$\left(m+\tfrac12\right)^5-\left(m-\tfrac12\right)^5=5m^4+\tfrac52m^2+\tfrac1{16}.$$

Summed from $m=-J$ to $J$, the left side telescopes to $2(J+\frac12)^5$. Division by $2J+1=2(J+\frac12)$ leaves $(J+\frac12)^4=(X+\frac14)^2$. With $\langle m^2\rangle=X/3$,

$$5p+\frac{5X}{6}+\frac1{16}=X^2+\frac X2+\frac1{16}\quad\Longrightarrow\quad p=\frac{X(3X-1)}{15}.$$

For $q$, multiply $J_x^2+J_y^2+J_z^2=X$ by $J_z^2$ and average. The $x$ and $y$ terms are equal by rotation about $z$, so $p+2q=X^2/3$. Therefore

$$p-q=\frac12\left(3p-\frac{X^2}{3}\right)=\frac{X(4X-3)}{30}=\frac{X\Lambda}{30}.$$

For a principal axis $c$, the vanishing sum of the $D_{aa}$ gives

$$\langle\mathcal H_2J_c^2\rangle=pD_{cc}+q\sum_{a\ne c}D_{aa}=(p-q)D_{cc}=\frac{X\Lambda}{30}D_{cc}.$$

Dividing by $X/3$ and changing the sign gives $\theta_c=-\Lambda D_{cc}/10$. For a general direction, the cross terms in $J_n^2$, such as $J_xJ_y+J_yJ_x$, do not contribute: a half-turn about one of the two axes involved (here $x$) reverses the sign of each and leaves $\mathcal H_2$ unchanged. Thus

$$\boxed{\theta(\mathbf n)=-\frac{(2J-1)(2J+3)}{10}\sum_{ab}n_aD_{ab}n_b}$$

In the usual Stevens notation,

$$\mathcal H_2=B_{20}(3J_z^2-X)+B_{22}(J_x^2-J_y^2).$$

Replacing $X$ by $J_x^2+J_y^2+J_z^2$ shows that $D_{zz}=2B_{20}$, $D_{xx}=-B_{20}+B_{22}$ and $D_{yy}=-B_{20}-B_{22}$. So

$$\theta_z=-\frac{\Lambda B_{20}}5,\qquad \theta_x=\frac{\Lambda(B_{20}-B_{22})}{10},\qquad \theta_y=\frac{\Lambda(B_{20}+B_{22})}{10}.$$

For an axial field, $B_{22}=0$, the single parameter $B_{20}$ fixes $\theta$ in every direction, and $\theta_x=\theta_y=-\theta_z/2$.

Two limits are instructive. For $J=\frac12$ the factor $\Lambda$ vanishes, as it must, because a time-even field cannot split the two states. At a site of cubic symmetry there is no rank-two field, and the high-temperature limit $\theta$ vanishes in every direction however large the rank-four splitting is; a fit at temperatures not far above the splitting still gives a nonzero apparent value, as the next section shows. The size of the splitting alone therefore does not determine $\theta$.

## The powder average and what remains of it

In a powder of fixed, randomly oriented grains, the average of $n_an_b$ is $\delta_{ab}/3$. The measured susceptibility is then the mean of the three principal values. Its Weiss constant at this order is

$$\theta_{\rm powder}=\frac{\theta_x+\theta_y+\theta_z}{3}=-\frac{\Lambda}{30}\sum_aD_{aa}=0.$$

The physical reason is that $J_x^2+J_y^2+J_z^2$ is the same in all states of the multiplet. At leading order, what the field adds to the response along one axis it takes from the others.

The cancellation belongs to the leading order. To see what survives, collect the next terms in $b^2$. The fourth-order term of the exponential contains six orderings of two $\mathcal H$ and two $J_n$. In four of them the two $\mathcal H$ are cyclic neighbours, and in two they alternate with the $J_n$. Including the $T^{-2}$ term of $Z(0)$, the bracket for $\chi$ acquires

$$\frac1{T^2}\left[\frac{2\langle\mathcal H^2J_n^2\rangle+\langle\mathcal HJ_n\mathcal HJ_n\rangle}{6}-\frac{\langle J_n^2\rangle\langle\mathcal H^2\rangle}{2}\right].$$

Sum this over three perpendicular axes. The first average becomes $X\langle\mathcal H^2\rangle$. For the second, use the property that defines rank $k$,

$$\sum_a[J_a,[J_a,\mathcal H_k]]=k(k+1)\mathcal H_k .$$

Written out, the left side is $2X\mathcal H_k-2\sum_aJ_a\mathcal H_kJ_a$, so

$$\sum_aJ_a\mathcal H_kJ_a=\left[X-\frac{k(k+1)}2\right]\mathcal H_k .$$

The terms proportional to $X\langle\mathcal H^2\rangle$ have coefficients $\frac26+\frac16-\frac12=0$. What remains is $-\sum_kk(k+1)\langle\mathcal H_k^2\rangle/12$. Relative to the leading sum $X$ this gives

$$\chi_{\rm powder}=\frac CT\left(1-\frac c{T^2}+\dots\right),\qquad c=\sum_k\frac{k(k+1)\langle\mathcal H_k^2\rangle}{12X}\ge0 .$$

Here the ranks above two do enter. An experimenter who draws the tangent to $C/\chi_{\rm powder}\approx T+c/T$ at temperature $T$ finds the slope $1-c/T^2$ and the zero crossing

$$\theta_{\rm tan}(T)=T-\frac{T+c/T}{1-c/T^2}\approx-\frac{2c}{T}.$$

At high temperature the crystal field thus leaves a small apparent Weiss constant of antiferromagnetic sign in the powder, and it fades as $1/T$ on heating.

## An erbium ion in a model field

Take Er$^{3+}$ in its Hund's-rule ground multiplet, with $L=6$, $S=\frac32$ and $J=\frac{15}2$. Then $X=63.75$, $\Lambda=14\times18=252$, and the Landé formula gives

$$g=1+\frac{63.75+3.75-42}{127.5}=1.2 .$$

The Curie constant is $11.480\ \mathrm{cm^3\,K/mol}$ in the Gaussian convention. The field parameters are round model values, not those of a particular host: $B_{20}=-0.30$ K, $B_{22}=0.10$ K, and a rank-four term $B_{40}=0.001$ K multiplying the standard Stevens operator $O_{40}$. They spread the eight doublets over 56.8 K. Excited multiplets are left out, and there is no exchange. The formulas give

$$\theta_x=25.2\,(-0.40)=-10.08\ \mathrm K,\quad \theta_y=25.2\,(-0.20)=-5.04\ \mathrm K,\quad \theta_z=50.4\,(0.30)=15.12\ \mathrm K .$$

The high-temperature limits extracted from the computed energies and eigenstates agree to the printed digits, with the rank-four term present.

A measurement would use a finite range. Straight lines fitted to the model's $1/\chi$ between 100 and 300 K give $-10.8$, $-5.5$ and $12.5$ K along $x$, $y$ and $z$. Someone with the $z$ data alone, who held the belief, would report ferromagnetic exchange. For a coupling $-K\,\mathbf J_i\cdot\mathbf J_j$ per bond, the relation derived in the next section turns 12.5 K into a sum of couplings over neighbours of $3\times12.493/63.75=0.588$ K. The $x$ data would give $3\times(-10.755)/63.75=-0.506$ K, which is antiferromagnetic. Both describe the same crystal, and its true exchange is zero. The fitted Curie constant gives little warning: along $z$ it is $11.558\ \mathrm{cm^3\,K/mol}$, 0.7% above the free-ion value.

The powder behaves differently. At 100 K the three susceptibilities are 0.10375, 0.10885 and 0.13161 cm³/mol. Their mean, 0.11474, lies 0.05% below the free-ion value of 0.11480. The fit to the powder curve gives $\theta=-0.056$ K, more than two hundred times smaller in magnitude than the fitted $\theta_z$. The coefficient $c$ is $2.35\ \mathrm{K^2}$ from rank two plus $2.77\ \mathrm{K^2}$ from rank four, together $5.12\ \mathrm{K^2}$. At 100 K the tangent gives $-0.095$ K, against $-2c/T=-0.102$ K; at 400 K the values are $-0.0252$ and $-0.0256$ K.

The order of operations matters. The mean of the three fitted Weiss constants is $-1.27$ K, not $-0.056$ K. To see why, let the next term along axis $a$ be $-c_a/T^2$ inside the bracket for $\chi$. Inverting the series gives

$$\frac C{\chi_a}=T-\theta_a+\frac{\theta_a^2+c_a}{T}+\dots,$$

and the tangent construction now yields $\theta_a-2(\theta_a^2+c_a)/T$. The mean of the $c_a$ is $c$, and the mean of the $\theta_a^2$ is $118.5\ \mathrm{K^2}$. A fit over a range is not the tangent at its midpoint. On 100–300 K the mean of $1/T$ is $\ln 3/200=0.00549\ \mathrm{K^{-1}}$, its covariance with $T$ is $1-\ln3=-0.0986$, and the variance of $T$ is $200^2/12\ \mathrm{K^2}$. The least-squares line through $1/T$ therefore has slope $-2.96\times10^{-5}\ \mathrm{K^{-2}}$ and intercept $0.00549+200\times2.96\times10^{-5}=0.0114\ \mathrm{K^{-1}}$. The mean shift at this order is then $-(118.5+5.1)\times0.0114=-1.41$ K. The fitted $-1.27$ K is about 10% smaller in magnitude than this estimate, and the difference comes from higher orders in $1/T$. For the powder the same estimate gives $-5.12\times0.0114=-0.058$ K, against the fitted $-0.056$ K. With an isotropic $g$, as here, one should average the susceptibilities first and fit afterwards.

## Exchange and crystal field together

Now let $N$ equivalent ions with equally oriented crystal fields interact through $-K_{ij}\mathbf J_i\cdot\mathbf J_j$ per bond. The high-temperature expansion holds with $J_n$ replaced by $M_n=\sum_iJ_{i,n}$, and $\langle M_n^2\rangle=NX/3$, since different ions are uncorrelated in the equal-weight average. The crystal fields contribute as before. In the exchange term, a nonzero trace requires each of the two ions of a bond to appear twice, which selects $2J_{i,n}J_{j,n}$ from $M_n^2$. With $\langle J_aJ_n\rangle=Xn_a/3$,

$$\langle(\mathbf J_i\cdot\mathbf J_j)\,2J_{i,n}J_{j,n}\rangle=2\sum_a\left(\frac{Xn_a}{3}\right)^2=\frac{2X^2}9 .$$

The sum over bonds is $N/2$ times the sum over the neighbours of one ion. Dividing by $NX/3$ gives

$$\theta(\mathbf n)=-\frac\Lambda{10}\sum_{ab}n_aD_{ab}n_b+\frac X3\sum_jK_{ij}.$$

At leading order, isotropic exchange shifts all directions equally, and the mean of the three principal values isolates it. A ring of three $J=1$ ions shows how misleading one axis can be. With $K=0.60$ K and principal values $D_{aa}=(-1,-2,3)$ K, the exchange part is $\frac23\times2\times0.60=0.80$ K and the crystal-field parts are $0.5$, $1.0$ and $-1.5$ K. The totals, confirmed from the computed energies and eigenstates, are 1.3, 1.8 and $-0.7$ K. Along $z$ the Weiss constant is negative although the exchange is ferromagnetic.

## Where the powder criterion fails

A nonzero powder value is not proof of exchange either. The remainder $-2c/T$ is one reason. Another is an anisotropic $g$, which can occur for an effective spin. The axes then enter the powder average with weights $g_a^2$:

$$\theta_{\rm powder}=\frac{\sum_ag_a^2\theta_a}{\sum_ag_a^2}.$$

For spin 1 with the splitting $D(S_z^2-\frac23)$, where $D$ is now a single number, $D_{zz}=2D/3$, $D_{xx}=D_{yy}=-D/3$ and $\Lambda=5$. Hence $\theta_z=-D/3$, $\theta_x=\theta_y=D/6$, and

$$\theta_{\rm powder}=\frac{D(g_x^2-g_z^2)}{3(2g_x^2+g_z^2)} .$$

With $D=6$ K, $g_x=g_y=2.0$ and $g_z=2.4$ this is $-0.256$ K, without any exchange.

The converse inferences need the same care. A vanishing powder value does not exclude exchange, because ferromagnetic and antiferromagnetic couplings can cancel in $\sum_jK_{ij}$. Nor does direction dependence prove a crystal field. If the bond energy is $-\sum_{ab}J_{i,a}G_{ab}J_{j,b}$ with a symmetric traceless $G_{ab}$, the trace above becomes $2(X/3)^2\sum_{ab}n_aG_{ab}n_b$, which also depends on direction and averages to zero. To assign a Weiss constant to exchange, one must account for the other sources, including any background in $\chi$. The single-ion contribution can be calculated from an independently known crystal field, including its orientation. With an isotropic $g$, it also cancels at leading order in the mean of the Weiss constants along three perpendicular directions, and so does the magnetic dipole coupling. With an anisotropic $g$ this cancellation fails in general. The numerical output below lists the values used here.

## Numerical output

Printed values:

```
Er3+ multiplet: L = 6, S = 1.5, J = 7.5, g = 1.2000
B20, B22, B40 = -0.30, 0.10, 0.001 K
(2J-1)(2J+3) = 252
doublet energies (K): 0.00 2.85 9.60 13.36 26.44 39.07 48.43 56.78
Curie constant C = 11.480 cm^3 K/mol
theta_x: formula -10.080 K, limit from levels -10.080 K
theta_y: formula -5.040 K, limit from levels -5.040 K
theta_z: formula 15.120 K, limit from levels 15.120 K
mean of the three formula thetas = 0.000 K
Straight-line fits of 1/chi, 100 to 300 K:
  x: theta = -10.755 K, C = 11.499 cm^3 K/mol
  y: theta = -5.535 K, C = 11.494 cm^3 K/mol
  z: theta = 12.493 K, C = 11.558 cm^3 K/mol
  powder: theta = -0.056 K, C = 11.481 cm^3 K/mol
mean of the three fitted thetas = -1.266 K
fictitious exchange sum from fitted theta_z = 0.588 K
chi_x(100 K) = 0.10375 cm^3/mol
chi_y(100 K) = 0.10885 cm^3/mol
chi_z(100 K) = 0.13161 cm^3/mol
chi_powder(100 K) = 0.11474 cm^3/mol
free-ion C/T at 100 K = 0.11480 cm^3/mol
rank 2 part of c = 2.3520 K^2
rank 4 part of c = 2.7664 K^2
c: formula 5.1184 K^2, limit from levels 5.1184 K^2
powder tangent theta at 50 K = -0.1711 K; -2c/T = -0.2047 K
powder tangent theta at 100 K = -0.0950 K; -2c/T = -0.1024 K
powder tangent theta at 200 K = -0.0495 K; -2c/T = -0.0512 K
powder tangent theta at 400 K = -0.0252 K; -2c/T = -0.0256 K
Ring of three J = 1 ions: K = 0.60 K, D = diag(-1, -2, 3) K
  theta_x, theta_y, theta_z = 1.300 1.800 -0.700 K
  mean theta = 0.800 K; exchange formula = 0.800 K
Spin 1, no exchange: D = 6.0 K, gx = 2.0, gz = 2.4
  powder theta: from levels -0.2558 K, formula -0.2558 K
largest theta error over random fields = 6.9e-08 K
OK
```
